\section*{Problem: replacing the sum over empty states in the Fan term}

An electron in the Bloch state $n\mathbf k$ couples to the phonon $\mathbf q\nu$. Show that the contribution of all states outside a chosen active space follows from one linear equation, show that it is the stationary value of a functional, and find when that value is a minimum. Evaluate the result for a model of the conduction minimum of MgO.

\subsection*{Premises and conventions}

\begin{enumerate}
\item Cell-periodic functions are expanded in one finite orthonormal basis, with the inner product taken over a unit cell. All operators below are matrices in this basis.
\item $H\equiv H_{\mathbf k+\mathbf q}$ is Hermitian, with orthonormal eigenvectors $|u_m\rangle$ and real eigenvalues $\varepsilon_m\equiv\varepsilon_{m,\mathbf k+\mathbf q}$. The electron state is $|u\rangle\equiv|u_{n\mathbf k}\rangle$, with energy $\varepsilon\equiv\varepsilon_{n\mathbf k}$.
\item $\Delta V$ is the cell-periodic part of the first-order potential change due to the phonon. It includes the zero-point amplitude, so it is an energy, and the matrix elements are
\begin{equation}
g_m=\langle u_m|\Delta V|u\rangle .
\label{eq:g}
\end{equation}
\item The active space is spanned by a set $\mathcal A$ of eigenvectors of $H$. The projectors are
\begin{equation}
Q=\sum_{m\in\mathcal A}|u_m\rangle\langle u_m| ,\qquad P=1-Q .
\label{eq:proj}
\end{equation}
\item No outside state is degenerate with the electron: $\varepsilon_m\neq\varepsilon$ for $m\notin\mathcal A$.
\item Phonon energies are omitted from the denominators of the outside states (static approximation).
\end{enumerate}

With $N_q$ wavevectors and Bose occupations $n_{\mathbf q\nu}$, the outside states then contribute to the Fan shift of $\varepsilon_{n\mathbf k}$ the amount
\begin{equation}
\Delta\varepsilon^{\rm out}=\frac{1}{N_q}\sum_{\mathbf q\nu}(2n_{\mathbf q\nu}+1)\,S_{\mathbf q\nu},
\qquad
S=\sum_{m\notin\mathcal A}\frac{|g_m|^2}{\varepsilon-\varepsilon_m},
\label{eq:S}
\end{equation}
where the indices of $S$ are dropped for a single phonon. The task is to obtain $S$ without the outside eigenvectors.

\subsection*{(a) The Sternheimer equation and its solution}

Let $|u^{(1)}\rangle$ satisfy
\begin{equation}
P(H-\varepsilon)P\,|u^{(1)}\rangle=-P\,\Delta V|u\rangle ,
\qquad P|u^{(1)}\rangle=|u^{(1)}\rangle .
\label{eq:st}
\end{equation}
The second condition allows the expansion $|u^{(1)}\rangle=\sum_{m\notin\mathcal A}c_m|u_m\rangle$. For an outside eigenvector, $P|u_m\rangle=|u_m\rangle$ and $H|u_m\rangle=\varepsilon_m|u_m\rangle$, so the left side is
\begin{equation}
P(H-\varepsilon)P|u^{(1)}\rangle=\sum_{m\notin\mathcal A}(\varepsilon_m-\varepsilon)\,c_m|u_m\rangle .
\end{equation}
By completeness and \eqref{eq:g}, the right side is $-\sum_{m\notin\mathcal A}g_m|u_m\rangle$. The eigenvectors are linearly independent, so the coefficients agree one by one. Premise 5 permits the division:
\begin{equation}
c_m=\frac{g_m}{\varepsilon-\varepsilon_m},\qquad m\notin\mathcal A .
\label{eq:c}
\end{equation}
The solution therefore exists and is unique. Without the condition $P|u^{(1)}\rangle=|u^{(1)}\rangle$, any active vector could be added to it, because $P$ annihilates that vector.

\subsection*{(b) The sum over outside states}

From \eqref{eq:g}, $\langle u|\Delta V^\dagger|u_m\rangle=g_m^*$. Insertion of \eqref{eq:c} gives
\begin{equation}
\langle u|\Delta V^\dagger|u^{(1)}\rangle
=\sum_{m\notin\mathcal A}g_m^*\,c_m
=\sum_{m\notin\mathcal A}\frac{|g_m|^2}{\varepsilon-\varepsilon_m}=S .
\label{eq:res}
\end{equation}

It remains to show that the left side can be computed from the active eigenvectors alone. The projector acts as $P|f\rangle=|f\rangle-\sum_{m\in\mathcal A}|u_m\rangle\langle u_m|f\rangle$, which contains no outside eigenvector. The matrix $P(H-\varepsilon)P$ is singular on the active space; this is cured with a real energy $\alpha\neq0$:
\begin{equation}
\left[P(H-\varepsilon)P+\alpha Q\right]|u^{(1)}\rangle=-P\,\Delta V|u\rangle .
\label{eq:reg}
\end{equation}
The bracket has the eigenvalues $\varepsilon_m-\varepsilon$ outside and $\alpha$ inside the active space. None vanishes, so \eqref{eq:reg} has one solution. Multiplication by $Q$ gives $\alpha Q|u^{(1)}\rangle=0$, which is the second condition in \eqref{eq:st}; multiplication by $P$ gives the first. Equations \eqref{eq:reg} and \eqref{eq:st} thus have the same solution, for every $\alpha\neq0$.

\subsection*{(c) The Hylleraas functional}

For trial vectors with $P|x\rangle=|x\rangle$ define the real functional
\begin{equation}
F[x]=\langle x|H-\varepsilon|x\rangle+\langle x|\Delta V|u\rangle+\langle u|\Delta V^\dagger|x\rangle .
\label{eq:F}
\end{equation}

\textbf{Value at the solution.} Projecting \eqref{eq:st} on $\langle u^{(1)}|$ gives $\langle u^{(1)}|H-\varepsilon|u^{(1)}\rangle=-\langle u^{(1)}|\Delta V|u\rangle$. The first two terms of \eqref{eq:F} cancel, and the third is $S$ by \eqref{eq:res}. Hence $F[u^{(1)}]=S$.

\textbf{Value near the solution.} Write $|x\rangle=|u^{(1)}\rangle+|\delta\rangle$ with $P|\delta\rangle=|\delta\rangle$. The terms linear in $\delta$ are
\begin{equation}
2\,{\rm Re}\,\langle\delta|\left[P(H-\varepsilon)P|u^{(1)}\rangle+P\,\Delta V|u\rangle\right]=0 ,
\end{equation}
where $P$ may be inserted because $\langle\delta|=\langle\delta|P$, and the bracket vanishes by \eqref{eq:st}. What is left is
\begin{equation}
F[x]-S=\langle\delta|H-\varepsilon|\delta\rangle
=\sum_{m\notin\mathcal A}(\varepsilon_m-\varepsilon)\,|\langle u_m|\delta\rangle|^2 .
\label{eq:quad}
\end{equation}
So $F$ is stationary at $u^{(1)}$, and its error is quadratic in $\delta$. Inserting the trial vector directly into \eqref{eq:res} gives instead
\begin{equation}
L[x]={\rm Re}\,\langle u|\Delta V^\dagger|x\rangle,\qquad
L[x]-S={\rm Re}\,\langle u|\Delta V^\dagger|\delta\rangle ,
\label{eq:L}
\end{equation}
which is linear in $\delta$.

\textbf{Uniqueness.} At any $x$ the first variation is $2\,{\rm Re}\,\langle\delta|r\rangle$, with the residual
\begin{equation}
|r\rangle=P(H-\varepsilon)P|x\rangle+P\,\Delta V|u\rangle .
\label{eq:r}
\end{equation}
If it vanishes for all allowed $\delta$, the choice $\delta=r$ gives $\langle r|r\rangle=0$. Then $x$ solves \eqref{eq:st}, so $u^{(1)}$ is the one stationary point.

\subsection*{(d) When the stationary value is a minimum}

\textbf{Sufficient.} Let every state with $\varepsilon_m\le\varepsilon$ be active, and let $\Delta>0$ be the smallest $\varepsilon_m-\varepsilon$ outside. Equation \eqref{eq:quad} gives
\begin{equation}
F[x]-S\ge\Delta\,\langle\delta|\delta\rangle\ge0 .
\label{eq:min}
\end{equation}
Each trial vector then yields an upper bound to $S$. The bound has a computable width: subtracting \eqref{eq:st} from \eqref{eq:r} gives $|r\rangle=P(H-\varepsilon)P|\delta\rangle$, so the outside components obey $\langle u_m|\delta\rangle=\langle u_m|r\rangle/(\varepsilon_m-\varepsilon)$, and
\begin{equation}
0\le F[x]-S=\sum_{m\notin\mathcal A}\frac{|\langle u_m|r\rangle|^2}{\varepsilon_m-\varepsilon}\le\frac{\langle r|r\rangle}{\Delta} .
\label{eq:bound}
\end{equation}

\textbf{Necessary.} If an outside state $p$ has $\varepsilon_p<\varepsilon$, take $|\delta\rangle=t|u_p\rangle$. Then $F[x]-S=-(\varepsilon-\varepsilon_p)|t|^2$, which has no lower bound. Together with premise 5, this shows that $S$ is a minimum if and only if all states up to and including $\varepsilon$ are active.

\textbf{Conduction minimum.} If $n\mathbf k$ is the conduction minimum, every conduction state at $\mathbf k+\mathbf q$ has $\varepsilon_m\ge\varepsilon$. The valence states, together with any conduction state at $\varepsilon_m=\varepsilon$, therefore suffice as active space. Adding further low conduction states cannot lower $\Delta$.

\subsection*{(e) Numerical illustration: MgO conduction minimum}

\textbf{Model.} The band edges of MgO lie at $\Gamma$, with a threefold valence edge and a gap $E_g=7.83$ eV (compiled value, Miglio 2020). Set $\varepsilon=0$ at the conduction minimum and consider one phonon with $\mathbf q\neq0$. All other parameters are assumed, so the results belong to the model:
\begin{itemize}
\item The three valence states at $\mathbf q$ are assumed degenerate at $-E_g$. A rotation among them puts their whole coupling into one state $v$, with assumed $g_v=50$ meV.
\item The lowest conduction state $c$ at $\mathbf q$ has assumed energy $\varepsilon_c=0.5$ eV and coupling $g_c=20$ meV.
\item The remaining space is spanned by three basis functions that are not eigenvectors. The assumed blocks of $H-\varepsilon$ and of $\Delta V|u\rangle$ are
\begin{equation}
A=\begin{pmatrix}12&3&0\\ 3&18&4\\ 0&4&26\end{pmatrix}{\rm eV},
\qquad
b=\begin{pmatrix}60\\ 40\\ 30\end{pmatrix}{\rm meV}.
\end{equation}
\end{itemize}
The valence states and $c$ are active.

\textbf{Solution.} Equation \eqref{eq:st} reduces to $A\,u^{(1)}=-b$. Its solution has the components $-4.69$, $-1.23$ and $-0.965$, in units of $10^{-3}$. Equation \eqref{eq:res} then gives
\begin{equation}
S=b^{T}u^{(1)}=-0.360\ {\rm meV}.
\end{equation}

\textbf{Check by explicit summation.} Diagonalising $A$ gives outside energies of $10.6$, $17.7$ and $27.7$ eV, with $|g_m|=40.3$, $46.7$ and $47.9$ meV. The sum in \eqref{eq:S} is $-0.360$ meV, in agreement. All three energies are positive, so $S$ is a minimum of $F$.

\textbf{Trial vector.} Dropping the off-diagonal elements of $A$ gives $x_j=-b_j/A_{jj}$. The two estimates and their errors are as follows; the second row uses the midpoint between $x$ and $u^{(1)}$, which halves $\delta$.

\begin{center}
\begin{tabular}{lcccc}
trial & $F$ (meV) & $F-S$ (meV) & $L$ (meV) & $L-S$ (meV)\\ \hline
$x$ & $-0.336$ & $0.0233$ & $-0.424$ & $-0.0639$\\
midpoint & $-0.354$ & $0.00582$ & $-0.392$ & $-0.0320$
\end{tabular}
\end{center}

Halving $\delta$ divides the error of $F$ by four and that of $L$ by two, as \eqref{eq:quad} and \eqref{eq:L} require. For $x$, the bound \eqref{eq:bound} is $\langle r|r\rangle/\Delta=0.0480$ meV, which exceeds the error of $F$.

\textbf{Role of the valence states.} If $v$ is moved outside, the stationary value becomes $S'=S+g_v^2/E_g=-0.0403$ meV. The old vector $u^{(1)}$, with no component on $v$, is still an allowed trial vector and gives $F=S<S'$. The stationary value is then not a minimum, as part (d) states.

\textbf{Full sum.} Restoring the active terms gives, for this phonon,
\begin{equation}
\sum_m\frac{|g_m|^2}{\varepsilon-\varepsilon_m}
=\frac{g_v^2}{E_g}-\frac{g_c^2}{\varepsilon_c}+\langle u|\Delta V^\dagger|u^{(1)}\rangle
=-0.840\ {\rm meV}.
\end{equation}